# Soliton energy and loss of commensurability in a chain on a substrate: a program that tests the result

```python
"""
Elastic chain on a cosine substrate, phase field phi(x):
  E = integral [ K/2 (phi' - delta)^2 + V (1 - cos phi) ] dx
Results under test:
  energy of one 2 pi soliton         E_s = 8 sqrt(K V)
  misfit where locking is lost       delta_c = (4/pi) sqrt(V/K)
K: stiffness (energy*length), V: substrate amplitude (energy/length),
delta: phase gradient preferred by the free chain, width = sqrt(K/V).
Reduced units: lengths in width, energies in sqrt(K V).
Example: inner wall of a (5,5)@(10,10) carbon nanotube, rough inputs.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipk, ellipe


def relax(start, end, h, n):
    """Stationary chain of n bonds of reduced length h, both ends held."""
    x = h * np.arange(n + 1)
    phi = end + (start - end) * np.sinh(x[-1] - x) / np.sinh(x[-1])
    for _ in range(60):
        force = (2*phi[1:-1] - phi[:-2] - phi[2:]) / h**2 + np.sin(phi[1:-1])
        bands = np.full((3, n - 1), -1 / h**2)
        bands[1] = 2 / h**2 + np.cos(phi[1:-1])
        step = solve_banded((1, 1), bands, -force)
        largest = np.max(np.abs(step))
        phi[1:-1] += step * min(1.0, 1.0 / max(largest, 1e-300))
        if largest < 1e-9:
            return phi
    raise RuntimeError("chain did not relax")


def reduced_energy(phi, h):
    site = 1 - np.cos(phi)
    return (np.sum(np.diff(phi)**2) / (2*h)
            + h * (np.sum(site) - (site[0] + site[-1]) / 2))


def energy_per_soliton(spacing, n=500):
    """Relaxed soliton lattice; half a period suffices by symmetry."""
    h = spacing / (2*n)
    return 2 * reduced_energy(relax(np.pi, 2*np.pi, h, n), h)


# ---------- example inputs (rough) and derived model parameters ----------
lattice = 2.46            # angstrom, graphene lattice constant
modulus = 21.0            # eV/angstrom^2, sheet stiffness
barrier = 0.005           # eV per sliding period of the inner wall
temperature = 300.0       # K
second_harmonic = 0.10    # assumed relative size, for illustration only
a = lattice / 2
circumference = np.sqrt(3) * lattice * 5
axial = modulus * circumference              # eV/angstrom
spring = axial / a                           # eV/angstrom^2
K = spring * a**3 / (4*np.pi**2)             # eV angstrom
V = barrier / (2*a)                          # eV/angstrom
width = np.sqrt(K / V)
unit = np.sqrt(K * V)
E_s = 8 * unit
delta_c = 4 / np.pi * np.sqrt(V / K)
f_c = 4 / (np.pi*a) * np.sqrt(barrier / (2*spring))

# ---------- discrete bead chain, energies straight from positions ----------
h_bead = a / width


def bead_chain(half_length):
    """Soliton energy (eV), critical strain misfit, phases and places."""
    n = int(round(half_length / h_bead))
    right = relax(np.pi, 2*np.pi, h_bead, n)
    phi = np.concatenate([2*np.pi - right[:0:-1], right])
    number = np.arange(-n, n + 1)
    locked = a * number
    kinked = locked + a * phi / (2*np.pi)

    def total(pos, misfit):
        stretch = np.diff(pos) - a * (1 + misfit)
        return (spring/2 * np.sum(stretch**2)
                + barrier/2 * np.sum(1 - np.cos(2*np.pi*pos/a)))

    def cost(misfit):
        return total(kinked, misfit) - total(locked, misfit)
    return cost(0.0), brentq(cost, 0.0, 0.05), phi, number * h_bead, kinked


E_short = bead_chain(8.0)[0]
E_bead, f_bead, phi_bead, place, kinked = bead_chain(16.0)
assert abs(E_bead / E_s - 1) < 1e-4
assert abs(f_bead / f_c - 1) < 1e-4
assert abs(E_bead - E_short) < 1e-4 * E_s
profile_error = np.max(np.abs(phi_bead - 4*np.arctan(np.exp(place))))
assert profile_error < 1e-3
core_strain = np.max(np.diff(kinked)) / a - 1
assert abs(core_strain / (np.pi/2 * f_c) - 1) < 1e-3

# ---------- lower bound: random fields with one winding ----------
rng = np.random.default_rng(4)
x = np.linspace(-20, 20, 4001)
trials = []
for _ in range(300):
    field = 2*np.pi / (1 + np.exp(-x / rng.uniform(0.4, 1.5)))
    for _ in range(3):
        field = field + rng.normal(0, 0.5) * np.exp(
            -(x - rng.uniform(-4, 4))**2 / rng.uniform(0.5, 6))
    trials.append(reduced_energy(field, x[1] - x[0]))
lowest_trial = min(trials)
assert lowest_trial > 8 - 1e-3

# ---------- soliton repulsion and soliton lattice ----------
spacings = np.array([4.0, 6.0, 8.0, 10.0])
lattice_energy = np.array([energy_per_soliton(s) for s in spacings])
assert np.all(np.diff(lattice_energy) < 0) and lattice_energy[-1] > 8
repulsion = energy_per_soliton(9.0, 2000) - 8
repulsion_law = 32 * np.exp(-9.0)
assert abs(repulsion / repulsion_law - 1) < 0.03

ratio = 1.05              # misfit over critical misfit
m = brentq(lambda q: ellipe(q)/np.sqrt(q) - ratio, 0.2, 1 - 1e-12)
spacing_law = 2 * np.sqrt(m) * ellipk(m)
best = minimize_scalar(
    lambda s: (energy_per_soliton(s) - 8*ratio) / s,
    bounds=(3, 14), method="bounded", options={"xatol": 1e-6})
assert abs(best.x / spacing_law - 1) < 2e-3
assert best.fun < 0
assert abs(best.fun + 2*(1 - m)/m) < 1e-4
below = min((e - 8*0.98)/s for e, s in zip(lattice_energy, spacings))
assert below > 0          # below threshold every lattice costs energy

# ---------- free end: largest misfit the locked state can balance ----------
h_end, n_end = 0.01, 1500
end_pull = []
for theta in np.linspace(0.8, 1.2, 41) * np.pi:
    p = relax(theta, 0.0, h_end, n_end)
    end_pull.append((p[0] - p[1])/h_end + h_end/2*np.sin(p[0]))
free_end_limit = max(end_pull)
assert abs(free_end_limit - 2) < 1e-3

# ---------- elastic outer wall: eliminate the common strain ----------
k1, k2, s, g, d1, d2 = sp.symbols("k1 k2 s g d1 d2", positive=True)
two_walls = k1/2*(s + g - d1)**2 + k2/2*(s - d2)**2
s_best = sp.solve(sp.diff(two_walls, s), s)[0]
reduced = k1*k2/(k1 + k2)/2 * (g - d1 + d2)**2
assert sp.simplify(two_walls.subs(s, s_best) - reduced) == 0
K_outer = 2 * K           # the outer wall has twice the circumference
K_pair = K * K_outer / (K + K_outer)
E_pair = 8 * np.sqrt(K_pair * V)
f_pair = 4/np.pi * np.sqrt(V/K_pair) * a / (2*np.pi)

# ---------- second harmonic of the substrate ----------
E_harm = quad(lambda p: np.sqrt(2*(1 - np.cos(p)
              + second_harmonic*(1 - np.cos(2*p)))), 0, 2*np.pi,
              points=[np.pi])[0]

# ---------- temperature: classical transfer operator ----------
mp.mp.dps = 50


def thermal_density(b, size=40):
    """Solitons per width at zero misfit, b = sqrt(K V)/(k_B T)."""
    b = mp.mpf(b)
    levels = []
    for shift in (mp.mpf(0), mp.mpf(1)/2):
        H = mp.zeros(size)
        for i in range(size):
            H[i, i] = (i + shift)**2 / (2*b) + b
            if i:
                H[i, i-1] = H[i-1, i] = -b/2
        if shift == 0:
            H[0, 1] = H[1, 0] = -b/mp.sqrt(2)
        else:
            H[0, 0] -= b/2
        levels.append(min(mp.eigsy(H, eigvals_only=True)))
    return (levels[1] - levels[0]) / 4


kT = const.k * temperature / const.e
b = unit / kT
log_density = float(mp.log(thermal_density(b)))
log_colder = float(mp.log(thermal_density(b + 1)))
# activation energy after removing the sqrt(b) prefactor
activation = log_density - log_colder + 0.5*np.log((b + 1)/b)
assert abs(activation - 8) < 0.01
dilute = 100.0            # chosen mean spacing in widths
thermal_ratio = -(log_density + np.log(dilute)) / (E_s/kT)
assert 0 < thermal_ratio < 1

# ---------- phase fluctuations: quantum against classical ----------
mass = 10 * 12.0          # u, ten carbon atoms per sliding period
hbar2_m = const.hbar**2 / (mass*const.atomic_mass*const.e*1e-20)
q = 2*np.pi * (np.arange(20000) + 0.5) / 20000
curvature = barrier/2*(2*np.pi/a)**2 + 4*spring*np.sin(q/2)**2
quantum = np.sqrt(hbar2_m * curvature)
to_phase = (2*np.pi/a)**2
phase2_cl = to_phase * np.mean(kT / curvature)
phase2_qm = to_phase * np.mean(
    hbar2_m / (2*quantum) / np.tanh(quantum/(2*kT)))
assert abs(phase2_cl * 2*b - 1) < 1e-3
assert phase2_qm > phase2_cl

# ---------- printed numbers ----------
print("INPUTS (assumed example values)")
print(f"lattice constant           {lattice:.2f} angstrom")
print(f"sheet modulus              {modulus:.1f} eV/angstrom^2")
print(f"barrier per period         {barrier:.4f} eV")
print(f"temperature                {temperature:.0f} K")
print("MODEL PARAMETERS")
print(f"sliding period a           {a:.3f} angstrom")
print(f"inner circumference        {circumference:.2f} angstrom")
print(f"axial stiffness            {axial:.1f} eV/angstrom")
print(f"spring g                   {spring:.1f} eV/angstrom^2")
print(f"K                          {K:.3f} eV angstrom")
print(f"V                          {V:.6f} eV/angstrom")
print(f"sqrt(K V)                  {unit:.4f} eV")
print("MAIN RESULTS")
print(f"width sqrt(K/V)            {width:.2f} angstrom")
print(f"same                       {width/10:.3f} nm")
print(f"width / period             {width/a:.1f}")
print(f"soliton energy             {E_s:.4f} eV")
hartree = const.value("Hartree energy in eV")
print(f"same                       {E_s/hartree:.5f} hartree")
print(f"critical phase gradient    {delta_c:.5f} rad/angstrom")
print(f"same                       {delta_c*10:.4f} rad/nm")
print(f"critical strain misfit     {100*f_c:.4f} %")
print(f"free-end limit, strain     {100*np.pi/2*f_c:.4f} %")
print(f"lattice spacing at {ratio:.2f}    {spacing_law*width:.1f} angstrom")
print("CHECKS")
print(f"bead soliton energy        {E_bead:.6f} eV")
print(f"bead/continuum - 1         {E_bead/E_s - 1:.1e}")
print(f"shift, half-length 8 to 16 {E_bead - E_short:.1e} eV")
print(f"bead critical misfit       {100*f_bead:.4f} %")
print(f"profile error              {profile_error:.1e} rad")
print(f"lowest of 300 trials       {lowest_trial:.4f} sqrt(KV)")
for s_, e_ in zip(spacings, lattice_energy):
    print(f"energy at spacing {s_:4.0f} w   {e_:.5f} sqrt(KV)")
print(f"repulsion at 9 w           {repulsion:.6f} sqrt(KV)")
print(f"32 exp(-9)                 {repulsion_law:.6f} sqrt(KV)")
print(f"spacing at {ratio:.2f}, minimized {best.x:.4f} w")
print(f"spacing at {ratio:.2f}, elliptic  {spacing_law:.4f} w")
print(f"free-end limit, numerical  {free_end_limit:.5f} /w")
print(f"thermal activation         {activation:.4f} sqrt(KV)")
print("NEGLECTED EFFECTS")
print(f"elastic outer wall: energy {E_pair:.4f} eV")
print(f"elastic outer wall: misfit {100*f_pair:.4f} %")
print(f"assumed second harmonic    {100*second_harmonic:.0f} %")
print(f"its energy change          {100*(E_harm/8 - 1):.2f} %")
print(f"largest core strain        {100*core_strain:.4f} %")
print(f"k_B T                      {kT:.5f} eV")
print(f"soliton energy / k_B T     {E_s/kT:.2f}")
print(f"chosen mean spacing        {dilute:.0f} w")
print(f"reached at misfit/critical {thermal_ratio:.4f}")
print(f"phase variance, classical  {phase2_cl:.5f} rad^2")
print(f"phase variance, quantum    {phase2_qm:.5f} rad^2")
print("all tests passed")
```

It prints:

```
INPUTS (assumed example values)
lattice constant           2.46 angstrom
sheet modulus              21.0 eV/angstrom^2
barrier per period         0.0050 eV
temperature                300 K
MODEL PARAMETERS
sliding period a           1.230 angstrom
inner circumference        21.30 angstrom
axial stiffness            447.4 eV/angstrom
spring g                   363.7 eV/angstrom^2
K                          17.145 eV angstrom
V                          0.002033 eV/angstrom
sqrt(K V)                  0.1867 eV
MAIN RESULTS
width sqrt(K/V)            91.84 angstrom
same                       9.184 nm
width / period             74.7
soliton energy             1.4934 eV
same                       0.05488 hartree
critical phase gradient    0.01386 rad/angstrom
same                       0.1386 rad/nm
critical strain misfit     0.2714 %
free-end limit, strain     0.4263 %
lattice spacing at 1.05    583.1 angstrom
CHECKS
bead soliton energy        1.493393 eV
bead/continuum - 1         -2.5e-06
shift, half-length 8 to 16 -6.8e-07 eV
bead critical misfit       0.2714 %
profile error              1.3e-05 rad
lowest of 300 trials       8.0127 sqrt(KV)
energy at spacing    4 w   8.54108 sqrt(KV)
energy at spacing    6 w   8.07763 sqrt(KV)
energy at spacing    8 w   8.01068 sqrt(KV)
energy at spacing   10 w   8.00144 sqrt(KV)
repulsion at 9 w           0.003941 sqrt(KV)
32 exp(-9)                 0.003949 sqrt(KV)
spacing at 1.05, minimized 6.3490 w
spacing at 1.05, elliptic  6.3490 w
free-end limit, numerical  1.99998 /w
thermal activation         7.9981 sqrt(KV)
NEGLECTED EFFECTS
elastic outer wall: energy 1.2194 eV
elastic outer wall: misfit 0.3324 %
assumed second harmonic    10 %
its energy change          6.31 %
largest core strain        0.4263 %
k_B T                      0.02585 eV
soliton energy / k_B T     57.77
chosen mean spacing        100 w
reached at misfit/critical 0.8893
phase variance, classical  0.06924 rad^2
phase variance, quantum    0.07132 rad^2
all tests passed
```
